# Core-to-Rydberg series of Li⁺ and its continuation above threshold

## Statement and conventions

A photon lifts one 1s electron of Li⁺ (nuclear charge $Z=3$) into an np orbital or into the p continuum. The remaining ion is Li²⁺, so the outer electron moves at large distance in the field of the net charge $Z_c=Z-1$. Hartree atomic units are used unless a unit is written, with $\mathrm{Ry}=E_h/2$. $E$ is the excitation energy, IP the 1s ionisation energy, $\varepsilon=E-\mathrm{IP}$, and below threshold
$$\varepsilon=-\frac{Z_c^2}{2\nu^2},\qquad \frac{d\varepsilon}{d\nu}=\frac{Z_c^2}{\nu^3}.$$

The result, approached as $n\to\infty$, is

1. $E_n=\mathrm{IP}-\dfrac{\mathrm{Ry}\,Z_c^2}{(n-\delta)^2}$, with $\delta$ the quantum defect of the p channel that contains the 1s hole;
2. $f_n\propto (n-\delta)^{-3}$;
3. $\dfrac{f_n\,(n-\delta)^3}{E_hZ_c^2}\to D$, where $D$ is the threshold value of $df/dE$ in the continuum;
4. a broadened series reaches the height $D$ below the IP.

In the equivalent-core replacement, the ion with nuclear charge $Z$ and one 1s electron becomes one with nuclear charge $Z+1$ and two 1s electrons. Both have net charge $Z-1$, so the series of Be⁺ (1s²np) has the same $Z_c$. Its defect may replace $\delta$ when both cores give the outer wave the same threshold phase. That condition is examined below.

**Common model.** The final state is a singlet product of the 1s orbital of Li²⁺ and an outer p orbital $u(r)/r$. The initial state is 1s² with radial function $P_\zeta(r)=2\zeta^{3/2}re^{-\zeta r}$. Minimising its energy $\zeta^2-2Z\zeta+\frac{5}{8}\zeta$ gives $\zeta=Z-\frac{5}{16}$ and the energy $-\zeta^2$. The model value is therefore $\mathrm{IP}=\zeta^2-Z^2/2$, or 74.1 eV. With the overlap
$$S=\int_0^\infty P_ZP_\zeta\,dr=\left(\frac{2\sqrt{Z\zeta}}{Z+\zeta}\right)^3$$
the singlet amplitude is $\sqrt2\,S$ times the one-electron dipole element, and
$$f=\frac{4}{3}\,E\,S^2\left|\int_0^\infty u\,r\,P_\zeta\,dr\right|^2. \tag{1}$$
For a bound state $u$ has unit norm. For a continuum state $u$ is normalised per unit energy, and (1) gives $df/dE$.

## Route A: matching and normalising Coulomb waves

The outer electron obeys
$$-\tfrac12u''+\left(\frac1{r^2}-\frac{Z_c}{r}\right)u+Wu=\varepsilon u. \tag{2}$$
The operator $W$ is real, symmetric, independent of energy, and acts only at $r<r_c$. It may be nonlocal, as exchange is. The solution regular at the origin is taken to be unique up to a factor and smooth in $\varepsilon$.

**The outer solution near threshold.** Beyond $r_c$ the solution that decays at infinity is the Whittaker function $W_{\nu,\mu}(z)$ with $z=2Z_cr/\nu$ and $\mu=\tfrac32$. For non-integer $2\mu$,
$$W_{\nu,\mu}=\frac{\Gamma(-2\mu)}{\Gamma(\frac12-\mu-\nu)}M_{\nu,\mu}+\frac{\Gamma(2\mu)}{\Gamma(\frac12+\mu-\nu)}M_{\nu,-\mu}.$$
At fixed $r$ and large $|\nu|$, the series of $M$ becomes a Bessel series,
$$M_{\nu,\mu}(z)\to\sqrt z\,\Gamma(1+2\mu)\,\nu^{-\mu}J_{2\mu}(x),\qquad x=\sqrt{8Z_cr}.$$
The reflection formula for the gamma function and $J_{-2\mu}=J_{2\mu}\cos2\pi\mu-Y_{2\mu}\sin2\pi\mu$ then give
$$W_{\nu,\mu}\to\sqrt z\,\Gamma(\nu+\tfrac12)\left[\sin\pi(\nu-\mu)\,J_{2\mu}(x)-\cos\pi(\nu-\mu)\,Y_{2\mu}(x)\right]. \tag{3}$$
By continuity this holds at $\mu=\tfrac32$, where the bracket is $\cos\pi\nu\,J_3+\sin\pi\nu\,Y_3$.

**Levels.** At $\varepsilon=0$ the regular solution outside the core can be scaled to
$$u_0=\sqrt{2r}\left[\cos\pi\delta\,J_3(x)-\sin\pi\delta\,Y_3(x)\right]. \tag{4}$$
This defines $\delta$ up to an integer, which is fixed by letting $\delta$ go continuously to zero with $W$. A bound state requires (4) and the decaying solution to be proportional. Hence $\sin\pi(\nu+\delta)\to0$, so $\nu\to n-\delta$, which is statement 1.

**Norm of a bound state.** Let $u(\varepsilon,r)$ be the regular solution that tends to $u_0$, and let $w(\varepsilon,r)$ be the decaying one, scaled so that $w=u$ at $\varepsilon_n$. Differentiating (2) with respect to $\varepsilon$ and integrating from $0$ to $R>r_c$ gives
$$\left(u\,\partial_\varepsilon u'-u'\,\partial_\varepsilon u\right)_R=-2\int_0^Ru^2dr.$$
The terms in $W$ cancel because $W$ is symmetric. For $w$, integration from $R$ to infinity gives
$$\left(w\,\partial_\varepsilon w'-w'\,\partial_\varepsilon w\right)_R=2\int_R^\infty w^2dr.$$
The difference of the two relations at $\varepsilon_n$ is
$$\int_0^\infty u_n^2\,dr=\frac12\left.\frac{d}{d\varepsilon}(uw'-u'w)\right|_{\varepsilon_n}.$$
From (3), (4) and $J_3Y_3'-J_3'Y_3=2/(\pi x)$,
$$uw'-u'w\to\frac2\pi(-1)^n\sin\pi(\nu+\delta).$$
The limit (3) is uniform in a strip of complex $\nu$ about the real axis, so it may be differentiated. Therefore
$$\int_0^\infty u_n^2\,dr\to\frac{d\nu}{d\varepsilon}=\frac{\nu^3}{Z_c^2}. \tag{5}$$

**Norm in the continuum.** For $\varepsilon=k^2/2>0$ the outgoing solution has $\nu=iZ_c/k$. As $k\to0$, the bracket in (3) becomes proportional to $J_3+iY_3$. The outgoing wave can thus be scaled to $h\to\sqrt{2r}(J_3+iY_3)$, with $\mathrm{Im}(h^*h')=2/\pi$. This quantity does not depend on $r$ outside the core, so at infinity $|h|^2=2/(\pi k)$, which is the normalisation per unit energy. The regular solution $\mathrm{Re}(e^{i\pi\delta}h)$ tends to the same $u_0$ as in (4).

**Strengths.** Let $D$ be expression (1) with $u=u_0$ and $E=\mathrm{IP}$. The continuum gives $df/dE\to D$. A bound state needs the extra factor $Z_c^2/\nu^3$ from (5), so
$$f_n\to D\,\frac{Z_c^2}{(n-\delta)^3}.$$
These are statements 2 and 3.

**Broadening.** Let $\nu(z)=Z_c/\sqrt{-2z}$ for complex energy $z$, with the principal root, and consider
$$C(z)=-\cot\pi\left[\nu(z)+\delta\right].$$
For $\mathrm{Im}\,z>0$ one has $\mathrm{Im}\,\nu>0$ and hence $\mathrm{Im}\,C>0$. On the real axis, $D\,\mathrm{Im}\,C$ consists of lines at $\nu=n-\delta>0$ with strengths $D\,d\varepsilon/d\nu$ and of a continuum that starts at height $D$. Since $C$ grows at most as $|z|^{1/2}$ along the imaginary axis, the Poisson formula for functions with positive imaginary part applies. Convolution with a Lorentzian of half width $\gamma$ at half maximum gives
$$\sigma(\varepsilon)=-D\,\mathrm{Im}\cot\pi\left[\nu(\varepsilon+i\gamma)+\delta\right]. \tag{6}$$
At the IP, $\nu(i\gamma)=Z_c(1+i)/(2\sqrt\gamma)$. Its imaginary part grows as $\gamma\to0$, so $\sigma\to D$. A constant continuum step broadened without the series has the value $D/2$ there. The series therefore moves the rise to lower energy, which is statement 4.

## Route B: a wave returning to the core

This route computes the absorption rate from repeated returns of the outer wave and normalises no bound state.

**Phase and period.** Outside the core the wave is treated semiclassically, with the radial momentum
$$p=\sqrt{2\varepsilon+\frac{2Z_c}{r}-\frac{(3/2)^2}{r^2}}.$$
Below threshold, the action for a round trip between the turning points is
$$\oint p\,dr=2\pi\left(\nu-\tfrac32\right).$$
The two turning points contribute $-\pi/2$ each. The core changes the phase of the reflected wave by $2\pi\delta$ relative to a pure Coulomb field, and this change is taken as constant near threshold. The total phase per round trip is, up to a multiple of $2\pi$,
$$\Phi=2\pi(\nu+\delta).$$
The derivative of the action with respect to energy is the round-trip time $T=2\pi\nu^3/Z_c^2$. Replacing $\varepsilon$ by $\varepsilon+i\gamma$ damps the amplitude by $e^{-\gamma T}$ per round trip, to first order in $\gamma$.

**Summing the returns.** The light drives an outgoing wave of amplitude $s$ from the region of the 1s orbital. Let $a$ be the total outgoing amplitude there, with its square equal to the number flux. After one round trip and reflection at the core, the wave contributes $qa$ to the outgoing amplitude, with $q=e^{i\Phi-\gamma T}$. Thus
$$a=s+qa,\qquad a=\frac{s}{1-q}.$$
The core reflects without loss, so the flux coming back is $|q|^2|a|^2$. The steady absorption rate is the net flux that leaves the core:
$$|a|^2(1-|q|^2)=|s|^2\,\frac{1-|q|^2}{|1-q|^2}.$$
Above threshold there is no outer turning point, no wave returns, and the rate is $|s|^2$. In units of oscillator strength per energy this is $df/dE$. The source acts at small $r$, where the wave varies smoothly with $\varepsilon$, so $|s|^2$ is continuous through threshold and equals $D$ there. Hence, just below threshold,
$$\sigma(\varepsilon)=D\,\frac{\sinh\gamma T}{\cosh\gamma T-\cos2\pi(\nu+\delta)}. \tag{7}$$

**Levels and strengths.** For $\gamma\to0$ the rate (7) is concentrated at $\nu+\delta=n$, which gives statement 1. The integral of the fraction in (7) over one unit of $\nu$, at fixed $\gamma T$, is 1. The strength of one line is therefore
$$f_n=D\,\frac{d\varepsilon}{d\nu}=D\,\frac{Z_c^2}{(n-\delta)^3},$$
which gives statements 2 and 3.

**The apparent step.** At fixed $\gamma T$, (7) oscillates between $D\tanh(\gamma T/2)$ and $D\coth(\gamma T/2)$. The contrast, defined as the difference of these extremes divided by their sum, is
$$c=\frac1{\cosh\gamma T}.$$
As $T$ grows towards threshold, the contrast falls and the lines merge into a plateau of height $D$. For a chosen contrast $c$, the plateau begins at
$$\nu_m^3=\frac{\mathrm{Ry}\,Z_c^2}{\pi\gamma}\,\mathrm{arcosh}\frac1c,\qquad \Delta=\frac{\mathrm{Ry}\,Z_c^2}{\nu_m^2}, \tag{8}$$
where $\Delta$ is its distance below the IP. This is statement 4. For an assumed half width of 0.1 eV and a chosen contrast of 0.1, $\nu_m$ is 8.03 and $\Delta$ is 0.843 eV.

## When the equivalent core gives the same defect

To first order in $W$, a hydrogenic level shifts by $\int u_nWu_n\,dr$. At fixed $r$ and large $n$, $u_n\to(Z_c/n^{3/2})f_0$ with $f_0=\sqrt{2r}\,J_3(x)$. Expanding statement 1 gives the shift $-Z_c^2\delta/n^3$, so
$$\delta=-\int_0^\infty f_0\,W f_0\,dr. \tag{9}$$
For a 1s electron with exponent $\eta$, define the penetration and exchange integrals
$$I(\eta)=\int_0^\infty\left(\frac1r+\eta\right)e^{-2\eta r}f_0^2\,dr,$$
$$B(\eta)=\frac23\int_0^\infty dr\,\frac{P_\eta(r)f_0(r)}{r^2}\int_0^rds\,s\,P_\eta(s)f_0(s).$$
In the singlet 1snp state of Li⁺ the exchange energy is positive. In Be⁺ the np electron has direct interactions with two 1s electrons and a negative exchange energy with the one of equal spin. Therefore
$$\delta_{\mathrm{Li^+}}=I(Z)-B(Z),\qquad \delta_{\mathrm{Be^+}}=2I(\eta)+B(\eta),$$
with $\eta=\zeta+1$ from the same variational energy applied to the Be²⁺ core. The short-range terms are cut off at an assumed $r_c$ of 12 bohr.

The model values are $\delta_{\mathrm{Li^+}}=$ −0.0202 and $\delta_{\mathrm{Be^+}}=$ 0.0344. They have opposite signs because exchange outweighs penetration in the singlet hole state. In this model the equivalent core supplies the right $Z_c$ but not the right defect. At $n=$ 10, using the Be⁺ defect lowers the level by 5.96 meV.

## Numerical check of continuity

Setting $W=0$ gives $\delta=0$ and a closed form on both sides of threshold. The bound function is
$$u_n=\sqrt{\frac{4Z_c^5(n^2-1)}{9n^5}}\;r^2e^{-Z_cr/n}\,{}_1F_1\!\left(2-n;4;\frac{2Z_cr}{n}\right).$$
Let $\kappa=Z_c/n$. Integrating the series term by term and applying Euler's transformation gives
$$\int_0^\infty r^4e^{-(\zeta+\kappa)r}{}_1F_1(2-n;4;2\kappa r)\,dr=\frac{4!\,(\zeta-Z_c/2)}{(\zeta^2-\kappa^2)^3}\left(\frac{\zeta-\kappa}{\zeta+\kappa}\right)^n.$$
With (1), and with $E$ in hartree,
$$\frac{f_nn^3}{Z_c^2}=Q\,E_n\left(1-\frac1{n^2}\right)\frac{1}{(\zeta^2-\kappa^2)^6}\left(\frac{\zeta-\kappa}{\zeta+\kappa}\right)^{2n},$$
$$Q=\left(\frac{4}{3}\right)^3S^2\zeta^3Z_c^3\left[4!\left(\zeta-\frac{Z_c}2\right)\right]^2.$$
In the continuum $\kappa$ becomes $-ik$, and the energy-normalised Coulomb function gives
$$\frac{df}{dE}=\frac{Q\,E\,(1+k^2/Z_c^2)}{1-e^{-2\pi Z_c/k}}\;\frac{e^{-4(Z_c/k)\arctan(k/\zeta)}}{(\zeta^2+k^2)^6}.$$
Both expressions tend to $D=Q\,\mathrm{IP}\,e^{-4Z_c/\zeta}/\zeta^{12}$. The density column below is $f_nn^3/(E_hZ_c^2)$ for lines and $df/dE$ otherwise.

| State | $\varepsilon$ (eV) | $f_n$ | Density (eV⁻¹) |
|---|---:|---:|---:|
| $n=2$ | −13.6 | 0.377 | 0.02769 |
| $n=5$ | −2.18 | 0.0195 | 0.02240 |
| $n=$ 20 | −0.136 | 2.93 × 10⁻⁴ | 0.02154 |
| threshold | 0 | – | 0.02149 |
| continuum | 1 | – | 0.02108 |

## What each route assumes

Both routes assume one p channel, a frozen Li²⁺ core, the dipole approximation, and a short-range interaction with a smooth dependence on energy near threshold.

**Route A** further assumes that $W$ is symmetric, independent of energy and confined to $r<r_c$. It uses Coulomb waves outside the core without a semiclassical approximation. Its level and strength formulas are limits for $n\to\infty$. Equation (6) takes $D$ and $\delta$ as constants and the broadening as Lorentzian.

**Route B** further assumes semiclassical propagation outside the core, a constant core phase, lossless reflection at the core, and damping to first order in $\gamma$. Equation (8) also treats $\gamma T$ as constant over one oscillation.

The first-order defects (9) and the hydrogenic strengths in the table belong to the stated model. The general relation between line strengths and continuum density requires neither of them.